# A Relativistic Gradient Correction for Exchange: Padé Fit and Error Analysis: test program

```python
# Result under test: a relativistic GGA for exchange,
#   E = integral e_x(n) [Phi0(beta) + g(s) Phi2(beta)],
# with Phi2 a Pade form in beta^2, fitted separately to longitudinal (L)
# and transverse (T) exchange of closed-subshell atoms, tested on noble gases.
# Hartree units. beta = kF/c, s = |grad n|/(2 kF n), g = Becke 88 gradient term.
# Reference orbitals come from the KLI form of the optimized potential.
# P, Q: large and small radial functions; kappa: Dirac angular number.
# L corrections are E_L[relativistic density] - E_x[nonrelativistic density].
import numpy as np
from functools import lru_cache
from math import factorial
from scipy.constants import fine_structure
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import least_squares
from scipy.special import spherical_jn, spherical_yn, lpmv
from numpy.polynomial.legendre import Legendre, leggauss
from pyscf import gto, scf
from pyscf.dft import libxc

c = 1.0 / fine_structure
R_NUC = 1e-4
h = 0.04
t = np.arange(np.log(2e-7), np.log(40.0), h)
r = np.exp(t)
w = h * r
KMAX = 9
rk = [r**k for k in range(KMAX + 2)]


# ---------- relativistic electron gas ----------
def phi0(beta):
    """Longitudinal and transverse gas factors; leading series at small beta."""
    b = np.maximum(beta, 0.01)
    eta = np.sqrt(1 + b*b)
    ash = np.arcsinh(b)
    log_eta = 0.5*np.log1p(b*b)
    core = eta/b - ash/b**2
    mix = 1/(3*b*b) + 2*eta*ash/(3*b) - 2*eta**4*log_eta/(3*b**4)
    lon = 5/6 + mix - 0.5*core**2
    tra = 1/6 - mix - core**2
    small = beta < 0.01
    return (np.where(small, 1 - beta**2/9, lon),
            np.where(small, -5*beta**2/9, tra))


def phi0_quadrature(beta):
    """Gas factors from Dirac projector traces, mass = c = 1."""
    x, wx = leggauss(60)
    x, wx = (x + 1)/2, wx/2
    p = beta*x[:, None]
    u = x[None, :]
    q = p*(1 - u**3)
    ee = np.sqrt(1 + p*p)*np.sqrt(1 + q*q)
    z = 2*p*q
    gap2 = (p*u**3)**2

    def angle(a, b, low):
        mid = low + z
        return (a + b*mid/z)/z*np.log((low + 2*z)/low) - 2*b/z
    lon = angle(1 + 1/ee, p*q/ee, gap2)
    full = angle(-2 + 4/ee, 2*p*q/ee, 2*gap2/(ee + 1 + p*q))
    weight = 2*beta*wx[:, None]*wx[None, :]*p**3*q**2*3*u**2/beta**4
    return np.sum(weight*lon), np.sum(weight*(full - lon))


# ---------- angular factors ----------
def orbital_l(kappa):
    return kappa if kappa > 0 else -kappa - 1


SIG = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


@lru_cache(None)
def coupling(ka, kb):
    """Rows: density, and the three current factors, for multipoles k."""
    x, wx = leggauss(20)
    sn = np.sqrt(1 - x*x)
    one = np.eye(2)

    def proj(kappa):
        leg = Legendre.basis(orbital_l(kappa))
        odd = 1j*np.sign(kappa)*sn*leg.deriv()(x)
        return (abs(kappa)*leg(x)[:, None, None]*one
                + odd[:, None, None]*SIG[1])/(4*np.pi)

    def dag(m):
        return np.conj(np.swapaxes(m, 1, 2))

    def sandwich(m):
        return 2*np.trace(m, axis1=1, axis2=2)[:, None, None]*one - m

    def tr(m1, m2):
        return np.einsum('xij,xji->x', m1, m2).real
    sig_r2 = sn[:, None, None]*SIG[0] + x[:, None, None]*SIG[2]
    rows = [tr(proj(kb), dag(proj(ka))),
            tr(sandwich(proj(-kb)), dag(proj(ka))),
            tr(sandwich(proj(kb)), dag(proj(-ka))),
            tr(sandwich(SIG[2] @ proj(kb)), sig_r2 @ dag(proj(ka)))]
    pk = np.array([Legendre.basis(k)(x) for k in range(KMAX)])
    return 8*np.pi**2*np.array(rows) @ (pk*wx).T


def coupling_explicit(ka, kb, kmax):
    """Same factors by explicit sums over magnetic numbers."""
    x, wx = leggauss(14)
    ph = 2*np.pi*np.arange(20)/20
    xx, pp = np.meshgrid(x, ph, indexing='ij')
    weight = wx[:, None]*2*np.pi/20

    def ylm(l, m):
        if abs(m) > l:
            return np.zeros_like(xx, dtype=complex)
        a = abs(m)
        nrm = np.sqrt((2*l+1)/(4*np.pi)*factorial(l-a)/factorial(l+a))
        y = nrm*lpmv(a, l, xx)*np.exp(1j*a*pp)
        return y if m >= 0 else (-1)**a*np.conj(y)

    def spinor(kappa, m2):
        l, m = orbital_l(kappa), m2/2
        hi = np.sqrt((l + m + 0.5)/(2*l + 1))
        lo = np.sqrt((l - m + 0.5)/(2*l + 1))
        up, dn = (hi, lo) if kappa < 0 else (-lo, hi)
        return np.array([up*ylm(l, (m2-1)//2), dn*ylm(l, (m2+1)//2)])
    out = np.zeros((4, kmax))
    for m2 in range(-2*abs(ka)+1, 2*abs(ka), 2):
        for n2 in range(-2*abs(kb)+1, 2*abs(kb), 2):
            a, am = np.conj(spinor(ka, m2)), np.conj(spinor(-ka, m2))
            b, bm = spinor(kb, n2), spinor(-kb, n2)
            for k in range(kmax):
                for q in range(-k, k+1):
                    ck = weight*np.sqrt(4*np.pi/(2*k+1))*ylm(k, q)
                    out[0, k] += abs(np.sum(ck*np.sum(a*b, axis=0)))**2
                    for s in SIG:
                        va = np.sum(ck*np.einsum('ixy,ij,jxy->xy', a, s, bm))
                        vb = np.sum(ck*np.einsum('ixy,ij,jxy->xy', am, s, b))
                        out[1, k] += abs(va)**2
                        out[2, k] += abs(vb)**2
                        out[3, k] += (va*np.conj(vb)).real
    return out


# ---------- one-electron radial equation ----------
@lru_cache(None)
def basis(kappa, rel):
    l = orbital_l(kappa)
    size = {-1: 37, 1: 37, -2: 27, 2: 25, -3: 24, 3: 22, -4: 22}[kappa]
    size = size if rel else min(size, 32)
    a = 0.01*2.0**np.arange(size)[:, None]
    f = r**(l+1)*np.exp(-a*r*r)
    f /= np.sqrt(np.sum(f*f*w, axis=1))[:, None]
    g = ((l + 1 + kappa)/r - 2*a*r)*f
    x = np.linalg.inv(np.linalg.cholesky((f*w) @ f.T))
    large, dlarge = x @ f, x @ g
    g = g/np.sqrt(np.sum(g*g*w, axis=1))[:, None]
    small = np.linalg.inv(np.linalg.cholesky((g*w) @ g.T)) @ g
    kin = c*(small*w) @ dlarge.T if rel else 0.5*(dlarge*w) @ dlarge.T
    return large, small, kin


def solve(v, kappa, count, rel):
    large, small, kin = basis(kappa, rel)
    nb = len(large)
    vl = (large*(v*w)) @ large.T
    if not rel:
        e, y = eigh(vl + kin, subset_by_index=[0, count-1])
        return e, y.T @ large, np.zeros((count, len(r)))
    vs = (small*(v*w)) @ small.T - 2*c*c*np.eye(nb)
    ham = np.block([[vl, kin.T], [kin, vs]])
    e, y = eigh(ham, subset_by_index=[nb, nb+count-1])
    return e, y[:nb].T @ large, y[nb:].T @ small


# ---------- exchange and the self-consistent atom ----------
def multipole_potential(fw, k):
    """Integral of r<^k/r>^(k+1) with the end correction for its kink."""
    inner = np.cumsum(fw*rk[k], axis=-1)/rk[k+1]
    g = fw/rk[k+1]
    outer = (np.cumsum(g[..., ::-1], axis=-1)[..., ::-1] - g)*rk[k]
    return inner + outer - h*(2*k+1)/12*fw/r


def transverse(kap, e, P, Q):
    """Retarded Feynman-gauge exchange minus Coulomb exchange."""
    total = 0.0
    for a in range(len(kap)):
        for b in range(a, len(kap)):
            fac = 0.5 if a == b else 1.0
            fac_k = coupling(kap[a], kap[b])
            q = abs(e[a] - e[b])/c
            F = np.array([P[a]*P[b] + Q[a]*Q[b], P[a]*Q[b], Q[a]*P[b]])*w
            for k in range(KMAX):
                s0, saa, sbb, sab = fac_k[:, k]
                if np.max(np.abs(fac_k[:, k])) < 1e-10:
                    continue
                if q < 1e-9:
                    inn, out = rk[k], 1/rk[k+1]
                else:
                    inn = spherical_jn(k, q*r)
                    out = -q*(2*k+1)*spherical_yn(k, q*r)
                M = (F*out) @ np.cumsum(F*inn, axis=1).T
                M = M + M.T - (F*out*inn) @ F.T
                M -= h*(2*k+1)/12*(F/r) @ F.T
                full = s0*M[0, 0] - saa*M[1, 1] - sbb*M[2, 2] + 2*sab*M[1, 2]
                if abs(s0) > 1e-10:
                    full -= s0*np.sum(F[0]*multipole_potential(F[0], k))
                total -= fac*full
    return total


def atom(Z, occ, rel, exchange='KLI'):
    groups = []
    for l, count in enumerate(occ):
        for kappa in ([-1] if l == 0 else [l, -l-1]):
            groups.append((kappa, count))
    kap = [k for k, count in groups for _ in range(count)]
    n = len(kap)
    deg = np.array([2.0*abs(k) for k in kap])
    ia, ib = np.triu_indices(n)
    member = np.zeros((n, len(ia)))
    member[ia, np.arange(len(ia))] = 1
    member[ib, np.arange(len(ia))] = 1
    coef = np.array([coupling(kap[i], kap[j])[0] for i, j in zip(ia, ib)])
    vnuc = np.where(r < R_NUC, -Z*(3 - (r/R_NUC)**2)/(2*R_NUC), -Z/r)
    U = (Z - 1)*(1 - 1/(1 + 0.6*r*Z**(1/3))**2)
    old_u, old_f = [], []
    floor = 1e-7   # radial density below which the potential goes to -1/r
    for _ in range(90):
        parts = [solve(vnuc + U/r, k, m, rel) for k, m in groups]
        e = np.concatenate([p[0] for p in parts])
        P = np.vstack([p[1] for p in parts])
        Q = np.vstack([p[2] for p in parts])
        one = P*P + Q*Q
        dens = deg[:, None]*one
        N = dens.sum(axis=0)
        vh = multipole_potential(N*w, 0)
        rho = P[ia]*P[ib] + Q[ia]*Q[ib]
        z = np.zeros_like(rho)
        for k in range(KMAX):
            sel = coef[:, k] > 1e-10
            if sel.any():
                y = multipole_potential(rho[sel]*w, k)
                z[sel] -= coef[sel, k][:, None]*rho[sel]*y
        xa = member @ z
        ex = 0.5*np.sum(xa*w)
        if exchange == 'KLI':
            slater = (xa.sum(axis=0) - floor/r)/(N + floor)
            shift = np.zeros(n)
            free = np.arange(n) != np.argmax(one @ (r*w))
            if free.any():
                M = (one*w/(N + floor)) @ dens.T
                rhs = one @ (slater*w) - (xa @ w)/deg
                A = np.eye(free.sum()) - M[np.ix_(free, free)]
                shift[free] = np.linalg.solve(A, rhs[free])
            vx = slater + shift @ dens/(N + floor)
        else:
            vx = -(3*N/(4*np.pi*r*r)/np.pi)**(1/3)
        F = r*(vh + vx) - U
        if np.max(np.abs(F)*N/(N + 1e-4)) < 3e-7*Z:
            break
        new = U + 0.6*F
        if old_f:
            dF = np.array([F - f for f in old_f[-6:]])
            dU = np.array([U - u for u in old_u[-6:]])
            gam = np.linalg.lstsq(dF.T, F, rcond=1e-10)[0]
            new = new - gam @ (dU + 0.6*dF)
        old_u.append(U)
        old_f.append(F)
        U = new
    else:
        raise AssertionError('self-consistency not reached, Z=%d' % Z)
    energy = deg @ e - np.sum(N*U/r*w) + 0.5*np.sum(N*vh*w) + ex
    return dict(kap=kap, e=e, P=P, Q=Q, N=N, ex=ex, energy=energy)


# ---------- density functionals ----------
def gradient_term(s):
    b = 0.0042
    x = 2**(1/3)*2*(3*np.pi**2)**(1/3)*s
    return (b*x*x/(1 + 6*b*x*np.arcsinh(x))*2**(-1/3)
            / (0.75*(3/np.pi)**(1/3)))


def pieces(N):
    n = N/(4*np.pi*r*r) + 1e-90
    kf = (3*np.pi**2*n)**(1/3)
    s = np.abs(CubicSpline(t, np.log(n))(t, 1))/(2*kf*r)
    lda = -0.75*(3/np.pi)**(1/3)*n**(4/3)*4*np.pi*r*r*w
    grad = lda*gradient_term(s)
    lon, tra = phi0(kf/c)
    return dict(b2=(kf/c)**2, grad=grad, lda=lda.sum(),
                b88=lda.sum() + grad.sum(),
                L0=np.sum(lda*lon), T0=np.sum(lda*tra))


def pade(p, b2, a0):
    return (a0 + p[0]*b2 + p[1]*b2**2)/(1 + p[2]*b2 + p[3]*b2**2)


def model_L(p, d):
    R = d['fR']
    return R['L0'] + np.sum(R['grad']*pade(p, R['b2'], 1.0)) - d['fN']['b88']


def model_T(p, d):
    R = d['fR']
    return R['T0'] + np.sum(R['grad']*pade(p, R['b2'], 0.0))


def fit(model, key, data):
    def residual(p):
        rel = [(model(p, d) - d[key])/abs(d[key]) for d in data]
        return np.concatenate([rel, 1e-4*p])
    return least_squares(residual, [1.0, 0.5, 1.0, 0.5],
                         bounds=([-20, -20, 0, 0], [20, 20, 20, 20]),
                         xtol=1e-11, ftol=1e-11, gtol=1e-11,
                         max_nfev=500).x


# ---------- tests of the ingredients ----------
print('speed of light %.6f a.u.; nuclear radius %.1e bohr' % (c, R_NUC))
for beta in (0.3, 1.0, 3.0):
    formula = np.array(phi0(np.array(beta)))
    direct = np.array(phi0_quadrature(beta))
    assert np.max(np.abs(formula - direct)) < 1e-6
    print('gas beta=%.1f: Phi0_L %.6f  Phi0_T %.6f' % (beta, *formula))

explicit = coupling_explicit(-2, 1, 5)
assert np.max(np.abs(explicit - coupling(-2, 1)[:, :5])) < 1e-10

worst = 0.0
for kappa, nq in ((-1, 1), (1, 2), (-3, 3)):
    zt = 54/c
    gam = np.sqrt(kappa**2 - zt**2)
    exact = c*c*(1/np.sqrt(1 + (zt/(nq - abs(kappa) + gam))**2) - 1)
    level = solve(-54/r, kappa, 1, True)[0][0]
    worst = max(worst, abs(level/exact - 1))
assert worst < 3e-5
print('hydrogenic Z=54 levels: worst relative error %.1e' % worst)

e1, P1, Q1 = solve(-2/r, -1, 1, True)
et_1s = transverse([-1], e1, P1, Q1)
limit = 2**3/(4*c*c)
assert abs(et_1s/limit - 1) < 2e-3
print('hydrogenic 1s2, Z=2: E_T %.5e, limit %.5e Ha' % (et_1s, limit))

dens_test = np.array([0.01, 0.3, 5.0, 200.0])
grad_test = np.array([0.02, 0.9, 30.0, 4000.0])
zero = np.zeros(4)
ref = libxc.eval_xc('B88,', np.array([dens_test, grad_test, zero, zero]),
                    spin=0, deriv=0)[0]
s_test = grad_test/(2*(3*np.pi**2)**(1/3)*dens_test**(4/3))
own = (-0.75*(3*dens_test/np.pi)**(1/3))*(1 + gradient_term(s_test))
assert np.max(np.abs(own/ref - 1)) < 1e-6

# ---------- atoms ----------
fit_set = {'Mg': (12, (3, 1)), 'Ca': (20, (4, 2)), 'Zn': (30, (4, 2, 1)),
           'Sr': (38, (5, 3, 1)), 'Cd': (48, (5, 3, 2)),
           'Yb': (70, (6, 4, 2, 1)), 'Hg': (80, (6, 4, 3, 1))}
noble = {'He': (2, (1,)), 'Ne': (10, (2, 1)), 'Ar': (18, (3, 2)),
         'Kr': (36, (4, 3, 1)), 'Xe': (54, (5, 4, 2)),
         'Rn': (86, (6, 5, 3, 1))}


def reference(Z, occ, exchange='KLI', with_T=True):
    R, N = atom(Z, occ, True, exchange), atom(Z, occ, False, exchange)
    d = dict(R=R, N=N, fR=pieces(R['N']), fN=pieces(N['N']))
    d['dL'] = R['ex'] - N['ex']
    if with_T:
        d['T'] = transverse(R['kap'], R['e'], R['P'], R['Q'])
    return d


data = {name: reference(*par) for name, par in {**fit_set, **noble}.items()}

for name, nocc in (('He', 0), ('Ne', 13)):
    shells = [[0, [0.05*2.2**i, 1.0]] for i in range(20)]
    shells += [[1, [0.05*2.2**i, 1.0]] for i in range(nocc)]
    mol = gto.M(atom=name + ' 0 0 0', basis={name: shells}, verbose=0)
    mf = scf.RHF(mol)
    e_hf = mf.kernel()
    dm = mf.make_rdm1()
    ex_hf = -0.25*np.einsum('ij,ji->', mf.get_k(mol, dm), dm)
    own = data[name]['N']
    gap = own['energy'] - e_hf
    if name == 'He':
        assert abs(gap) < 2e-4 and abs(own['ex'] - ex_hf) < 2e-4
    else:
        assert 0 < gap < 0.005
    print('%s nonrel: E_KLI-E_HF %.5f, Ex KLI %.5f, HF %.5f Ha'
          % (name, gap, own['ex'], ex_hf))

X = data['Xe']['R']
ja, jb = X['kap'].index(-1), X['kap'].index(1)
u, v = X['P'][ja]*X['Q'][jb], X['Q'][ja]*X['P'][jb]
rho_ab = X['P'][ja]*X['P'][jb] + X['Q'][ja]*X['Q'][jb]
source = (X['e'][ja] - X['e'][jb])/c*np.sum(r*rho_ab*w)
flow = np.sum(((u - v) + 2*(u + v))*w)
conserve = abs((source + flow)/source)
assert conserve < 1e-3
print('Xe 1s-2p1/2 current conservation: relative defect %.1e' % conserve)

# ---------- fits ----------
train = [data[k] for k in fit_set]
pL, pT = fit(model_L, 'dL', train), fit(model_T, 'T', train)
short = [data[k] for k in fit_set if k != 'Hg']
qL, qT = fit(model_L, 'dL', short), fit(model_T, 'T', short)
for label, p in (('L', pL), ('T', pT), ('L without Hg', qL),
                 ('T without Hg', qT)):
    print('fit %s: a1 %.4f a2 %.4f b1 %.4f b2 %.4f' % (label, *p))
for beta in (0.5, 1.0):
    print('Phi2 at beta=%.1f: L %.4f (no Hg %.4f), T %.4f (no Hg %.4f)'
          % (beta, pade(pL, beta**2, 1), pade(qL, beta**2, 1),
             pade(pT, beta**2, 0), pade(qT, beta**2, 0)))
print('largest beta: Hg %.3f, Rn %.3f'
      % tuple(np.sqrt(data[k]['fR']['b2'].max()) for k in ('Hg', 'Rn')))
for name in fit_set:
    d = data[name]
    print('fit %s Ha: dL %.5f model %.5f; T %.5f model %.5f'
          % (name, d['dL'], model_L(pL, d), d['T'], model_T(pT, d)))

# ---------- noble gases, not used in the fit ----------
err = {k: 0.0 for k in ('L_RGGA', 'L_RLDA', 'L_B88', 'T_RGGA', 'T_RLDA')}
for name in noble:
    d = data[name]
    gga, lda = model_L(pL, d), d['fR']['L0'] - d['fN']['lda']
    b88 = d['fR']['b88'] - d['fN']['b88']
    err['L_RGGA'] += abs(gga - d['dL'])
    err['L_RLDA'] += abs(lda - d['dL'])
    err['L_B88'] += abs(b88 - d['dL'])
    print('%s dL Ha: ref %.5f RGGA %.5f RLDA %.5f B88 %.5f'
          % (name, d['dL'], gga, lda, b88))
for name in noble:
    d = data[name]
    gga, lda = model_T(pT, d), d['fR']['T0']
    err['T_RGGA'] += abs(gga - d['T'])
    err['T_RLDA'] += abs(lda - d['T'])
    print('%s T Ha: ref %.6f RGGA %.6f RLDA %.6f' % (name, d['T'], gga, lda))
for name in noble:
    d = data[name]
    print('%s total E_L Ha: ref %.4f RGGA %.4f'
          % (name, d['R']['ex'], model_L(pL, d) + d['fN']['b88']))
for key, value in err.items():
    print('noble gases, summed |error| %s: %.5f Ha' % (key, value))
print('Rn error without Hg in fit: L %.5f, T %.5f Ha'
      % (model_L(qL, data['Rn']) - data['Rn']['dL'],
         model_T(qT, data['Rn']) - data['Rn']['T']))
assert err['L_RGGA'] < 0.5*err['L_RLDA']
assert err['L_RGGA'] < err['L_B88']
assert err['T_RGGA'] < 0.5*err['T_RLDA']

# ---------- another local potential gives another valid pair ----------
alt = reference(*noble['Kr'], exchange='LDA', with_T=False)
kr = data['Kr']
rise = alt['R']['energy'] - kr['R']['energy']
err_kli = model_L(pL, kr) - kr['dL']
err_alt = model_L(pL, alt) - alt['dL']
assert rise > 0
assert abs(err_alt - err_kli) < 0.05*abs(kr['dL'])
print('Kr, LDA potential: energy above KLI %.5f Ha' % rise)
print('Kr dL error: KLI orbitals %.5f, LDA orbitals %.5f Ha'
      % (err_kli, err_alt))
print('no test failed')
```

Printed output:

```
speed of light 137.035999 a.u.; nuclear radius 1.0e-04 bohr
gas beta=0.3: Phi0_L 0.990550  Phi0_T -0.047497
gas beta=1.0: Phi0_L 0.931478  Phi0_T -0.357356
gas beta=3.0: Phi0_L 0.837690  Phi0_T -0.926656
hydrogenic Z=54 levels: worst relative error 8.2e-07
hydrogenic 1s2, Z=2: E_T 1.06509e-04, limit 1.06503e-04 Ha
He nonrel: E_KLI-E_HF 0.00000, Ex KLI -1.02577, HF -1.02577 Ha
Ne nonrel: E_KLI-E_HF 0.00225, Ex KLI -12.09913, HF -12.10834 Ha
Xe 1s-2p1/2 current conservation: relative defect 2.5e-09
fit L: a1 2.3379 a2 -0.0549 b1 1.4610 b2 0.1757
fit T: a1 3.4886 a2 1.2979 b1 1.5399 b2 0.2861
fit L without Hg: a1 2.2414 a2 -0.2972 b1 1.3657 b2 0.0000
fit T without Hg: a1 3.4899 a2 2.8107 b1 1.9896 b2 0.7228
Phi2 at beta=0.5: L 1.1488 (no Hg 1.1494), T 0.6795 (no Hg 0.6795)
Phi2 at beta=1.0: L 1.2451 (no Hg 1.2446), T 1.6938 (no Hg 1.6972)
largest beta: Hg 3.097, Rn 3.683
fit Mg Ha: dL -0.02864 model -0.02865; T 0.03183 model 0.03183
fit Ca Ha: dL -0.17200 model -0.17116; T 0.19097 model 0.19098
fit Zn Ha: dL -0.62575 model -0.63225; T 0.75874 model 0.75832
fit Sr Ha: dL -1.47678 model -1.46945; T 1.70968 model 1.70993
fit Cd Ha: dL -3.26451 model -3.25528; T 3.80775 model 3.80920
fit Yb Ha: dL -12.03013 model -12.05771; T 13.90047 model 13.89685
fit Hg Ha: dL -19.97485 model -19.95681; T 22.17509 model 22.17737
He dL Ha: ref -0.00006 RGGA -0.00006 RLDA -0.00003 B88 -0.00007
Ne dL Ha: ref -0.01476 RGGA -0.01479 RLDA -0.00758 B88 -0.01718
Ar dL Ha: ref -0.11819 RGGA -0.11781 RLDA -0.07172 B88 -0.13869
Kr dL Ha: ref -1.21414 RGGA -1.21091 RLDA -0.82447 B88 -1.46139
Xe dL Ha: ref -5.02056 RGGA -4.97723 RLDA -3.68188 B88 -6.08176
Rn dL Ha: ref -26.65968 RGGA -26.54297 RLDA -21.39677 B88 -33.23876
He T Ha: ref 0.000064 RGGA 0.000061 RLDA 0.000159
Ne T Ha: ref 0.016638 RGGA 0.016653 RLDA 0.035420
Ar T Ha: ref 0.132317 RGGA 0.132238 RLDA 0.250758
Kr T Ha: ref 1.419240 RGGA 1.419055 RLDA 2.407450
Xe T Ha: ref 5.711148 RGGA 5.713456 RLDA 9.108348
Rn T Ha: ref 28.695494 RGGA 28.723134 RLDA 44.409058
He total E_L Ha: ref -1.0258 RGGA -1.0255
Ne total E_L Ha: ref -12.1139 RGGA -12.1491
Ar total E_L Ha: ref -30.2921 RGGA -30.2756
Kr total E_L Ha: ref -95.0248 RGGA -95.0718
Xe total E_L Ha: ref -184.0755 RGGA -184.0264
Rn total E_L Ha: ref -414.0497 RGGA -413.9879
noble gases, summed |error| L_RGGA: 0.16368 Ha
noble gases, summed |error| L_RLDA: 7.04495 Ha
noble gases, summed |error| L_B88: 7.91047 Ha
noble gases, summed |error| T_RGGA: 0.03023 Ha
noble gases, summed |error| T_RLDA: 20.23629 Ha
Rn error without Hg in fit: L 0.40736, T 0.14524 Ha
Kr, LDA potential: energy above KLI 0.02965 Ha
Kr dL error: KLI orbitals 0.00324, LDA orbitals 0.00206 Ha
no test failed
```
